# Parabolic tunnel conductance of a trapezoidal barrier and its displaced minimum: test program

```python
"""
Result under test: low-bias conductance of a trapezoidal tunnel barrier,
  G(V)/G(0) = 1 - A0*D/(16*p**1.5)*eV + 9*A0**2/(128*p)*(eV)**2,
  minimum at eV = D/(3*kappa*d),
with p = mean barrier, D = phi2 - phi1, d = thickness, m = insulator mass,
A0 = 4*sqrt(2m)*d/(3*hbar), kappa = sqrt(2*m*p)/hbar, S0 = 2*kappa*d.
Positive V lowers the Fermi level of electrode 2. Energies are in eV and
lengths in nm. E is total energy from midway between the Fermi levels;
s = hbar^2 k_parallel^2/(2m) is the transverse energy with insulator mass.
"""
from dataclasses import dataclass, replace
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import digamma, expit

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
KT = sc.k * 300 / sc.e


@dataclass
class Junction:
    phi1: float
    phi2: float
    d: float
    m: float
    image: float = 0.0      # image-force energy scale, eV
    gap: float = np.inf     # insulator gap for two-band dispersion, eV
    drop1: float = 0.0      # share of applied bias lost in electrode 1
    drop2: float = 0.0
    fermi1: float = 6.0     # electrode Fermi energies, eV
    fermi2: float = 6.0

    def scales(self):
        mean = (self.phi1 + self.phi2) / 2
        S0 = 2 * self.d * np.sqrt(mean * self.m / HB)
        return mean, self.phi2 - self.phi1, S0, S0 / (2 * mean)

    def edges(self, v):
        return (self.phi1 + (0.5 - self.drop1) * v,
                self.phi2 - (0.5 - self.drop2) * v)


def bdr(j):
    """Derived formulas: G(0) in S/cm^2, linear, quadratic, minimum in V."""
    mean, diff, S0, _ = j.scales()
    A0 = 4 * j.d / 3 * np.sqrt(j.m / HB)
    kappa = S0 / (2 * j.d)
    g0 = sc.e**2 * kappa / (4 * np.pi**2 * sc.hbar * j.d) * 1e14 * np.exp(-S0)
    return (g0, -A0 * diff / (16 * mean**1.5), 9 * A0**2 / (128 * mean),
            diff / (3 * kappa * j.d))


# Position quadrature x = sin(theta)^2 handles square-root end points.
node, weight = leggauss(40)
theta = np.pi / 4 * (node + 1)
X = np.sin(theta)**2
XW = np.pi / 4 * weight * np.sin(2 * theta)


def turning_point(height, level, outer):
    inner = np.full(level.shape, 0.5)
    outer = np.full(level.shape, outer)
    for _ in range(48):
        mid = (inner + outer) / 2
        above = height(mid) > level
        inner = np.where(above, mid, inner)
        outer = np.where(above, outer, mid)
    return (inner + outer) / 2


def wkb(E, s, v, j):
    """exp(-action), with the action integrated numerically over position."""
    left, right = j.edges(v)

    def height(x):
        h = left + (right - left) * x
        if j.image:
            h = h + j.image * (np.euler_gamma
                               + 0.5 * (digamma(x) + digamma(1 - x)))
        return h

    start, stop = np.zeros((E + s).shape), np.ones((E + s).shape)
    if j.image:
        start = turning_point(height, E - s, 1e-7)
        stop = turning_point(height, E - s, 1 - 1e-7)
    x = start[..., None] + (stop - start)[..., None] * X
    depth = height(x) - E[..., None]
    kinetic = np.maximum(depth * (1 - depth / j.gap) + s[..., None], 0)
    integral = (np.sqrt(kinetic) * XW).sum(-1) * (stop - start)
    return np.exp(-2 * j.d * np.sqrt(j.m / HB) * integral)


def electrode_velocities(E, s, v, j):
    """Wave number over mass in free-electron electrodes."""
    k1 = np.sqrt((E - v / 2 + j.fermi1 - s * j.m) / HB)
    k2 = np.sqrt((E + v / 2 + j.fermi2 - s * j.m) / HB)
    return k1, k2


def wave(E, s, v, j, slices=200):
    """Full wave matching through thin slices of constant potential."""
    q1, q2 = electrode_velocities(E, s, v, j)
    left, right = j.edges(v)
    psi, chi = np.ones(q2.shape, complex), 1j * q2
    for i in reversed(range(slices)):
        pot = left + (right - left) * (i + 0.5) / slices
        kap = np.sqrt((pot - E + s) * j.m / HB)
        ch, sh = np.cosh(kap * j.d / slices), np.sinh(kap * j.d / slices)
        psi, chi = (psi * ch - chi * j.m / kap * sh,
                    chi * ch - psi * kap / j.m * sh)
    return q2 / q1 / np.abs((psi + chi / (1j * q1)) / 2)**2


S_NODE, S_WEIGHT = leggauss(60)
E_COLD, W_COLD = leggauss(14)
E_WARM, W_WARM = leggauss(160)


def current(v, j, transmission=wkb, kT=0.0):
    """Current density in A/cm^2 from the sum over all states."""
    length = 50 / j.scales()[3]
    s = (length * (S_NODE + 1) / 2)[None, :]
    if kT == 0:
        E, w = v / 2 * E_COLD, v / 2 * W_COLD
    else:
        span = abs(v) / 2 + 30 * kT
        E = span * E_WARM
        w = span * W_WARM * (expit((v / 2 - E) / kT)
                             - expit((-v / 2 - E) / kT))
    P = transmission(E[:, None], s, v, j)
    total = w @ (P @ (S_WEIGHT * length / 2))
    unit = sc.e**3 * j.m * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4
    return unit * total


def measure(j, transmission=wkb, kT=0.0, half=None, degree=10):
    """G(0), linear and quadratic coefficients, minimum, G(V)."""
    half = half or 1.2 / j.scales()[3]
    J = Chebyshev.interpolate(
        lambda vs: np.array([current(v, j, transmission, kT) for v in vs]),
        degree, domain=[-half, half])
    G = J.deriv()
    roots = G.deriv().roots()
    real = roots[(abs(roots.imag) < 1e-8) & (abs(roots.real) < half)].real
    assert len(real) > 0
    vmin = real[np.argmin(G(real))]
    return (G(0.0), G.deriv()(0.0) / G(0.0),
            G.deriv(2)(0.0) / 2 / G(0.0), vmin, G)


base = Junction(phi1=1.8, phi2=2.8, d=3.5, m=0.2)
mean, diff, S0, c = base.scales()
g0, a1, a2, vmin = bdr(base)
zero = np.zeros((1, 1))

# Closed form of the action and its expansion in the tilt.
A0 = 4 * base.d / 3 * np.sqrt(base.m / HB)
closed = A0 * (base.phi2**1.5 - base.phi1**1.5) / diff
assert abs(-np.log(wkb(zero, zero, 0.0, base)[0, 0]) / closed - 1) < 1e-9
tilt = 0.2
slight = replace(base, phi1=mean - tilt / 2, phi2=mean + tilt / 2)
gain = np.log(wkb(zero, zero, 0.0, slight)[0, 0]) + S0
assert abs(gain / (A0 * tilt**2 / (64 * mean**1.5)) - 1) < 0.01

# Coefficients and their first corrections as the barrier thickens.
scaling = []
for d in (3.5, 7.0, 14.0, 28.0):
    j = replace(base, phi1=mean - 0.01, phi2=mean + 0.01, d=d)
    size = j.scales()[2]
    found, law = measure(j), bdr(j)
    r1, r2 = found[1] / law[1], found[2] / law[2]
    assert abs(r1 - (1 - 3 / size)) < 12 / size**2
    assert abs(r2 - 1) < 5 / size**2
    scaling.append((d, size, r1, r2))

# The worked junction, including the large-bias error of the parabola.
n0, n1, n2, nmin, _ = measure(base)
wide = measure(base, half=0.6, degree=18)[4]
g0_corrected = g0 * (1 + 1 / S0) * np.exp(S0 * (diff / mean)**2 / 96)
assert abs(n0 / g0_corrected - 1) < 0.015
assert abs(nmin / (vmin * (1 - 3 / S0)) - 1) < 0.05
assert abs(a1 / (-2 * a2) / vmin - 1) < 1e-10

# Coefficients from the tilt-dependent integral K, without large S0.
def K(delta):
    j = replace(base, phi1=mean - delta / 2, phi2=mean + delta / 2)
    length = 50 / c
    s = (length * (S_NODE + 1) / 2)[None, :]
    return float((wkb(zero, s, 0.0, j) @ (S_WEIGHT * length / 2))[0])


h = 0.01
K0, Kp, Km = K(diff), K(diff + h), K(diff - h)
slope = (wkb(zero + 1e-4, zero, 0.0, base)
         - wkb(zero - 1e-4, zero, 0.0, base))[0, 0] / 2e-4
k1 = -(Kp - Km) / h / K0
k2 = (1.5 * (Kp - 2 * K0 + Km) / h**2 + slope / 8) / K0
assert abs(k1 / n1 - 1) < 1e-3 and abs(k2 / n2 - 1) < 1e-3

# Exchange of barriers reverses the shift; equal barriers remove it.
swapped = measure(replace(base, phi1=base.phi2, phi2=base.phi1))[3]
equal = replace(base, phi1=mean, phi2=mean)
equal_min = measure(equal)[3]
assert abs(swapped + nmin) < 1e-7 and abs(equal_min) < 1e-7

# Wave matching against direct integration of the Schroedinger equation.
E1, s1, v1 = zero + 0.02, zero + 0.3, 0.05
q1, q2 = (q[0, 0] for q in electrode_velocities(E1, s1, v1, base))
left, right = base.edges(v1)


def schroedinger(x, y):
    pot = left + (right - left) * x / base.d
    return [base.m * y[1], (pot - 0.02 + 0.3) / HB * y[0]]


sol = solve_ivp(schroedinger, (base.d, 0), [1 + 0j, 1j * q2],
                rtol=1e-9, atol=1e-10)
psi, chi = sol.y[:, -1]
direct = q2 / q1 / abs((psi + chi / (1j * q1)) / 2)**2
assert abs(wave(E1, s1, v1, base)[0, 0] / direct - 1) < 2e-3

# Effects left out of the model.
warm = measure(base, kT=KT)
thermal = np.pi * c * KT / np.sin(np.pi * c * KT)
assert abs(warm[0] / n0 / thermal - 1) < 0.003
eps_optical, eps_static, gap = 4.0, 20.0, 5.8
image = measure(replace(base, image=COULOMB / (2 * eps_optical * base.d)))
edge_mass = base.m / (1 - mean / gap)
twoband = measure(replace(base, m=edge_mass, gap=gap), half=1.0, degree=22)
matched = measure(base, transmission=wave)


def screening_length(fermi):
    density = (fermi / HB)**1.5 / (3 * np.pi**2)
    return np.sqrt(fermi / (6 * np.pi * COULOMB * density))


def screened(j):
    l1, l2 = screening_length(j.fermi1), screening_length(j.fermi2)
    total = l1 + l2 + j.d / eps_static
    return replace(j, drop1=l1 / total, drop2=l2 / total)


screen_j = screened(base)
screen = measure(screen_j)
for case in (warm, image, twoband, matched, screen):
    assert case[3] > 0
unlike = replace(equal, fermi2=9.0)
unlike_wave = measure(unlike, transmission=wave)[3]
unlike_screen = measure(screened(unlike))[3]
assert abs(unlike_wave) > 1e-3 and abs(unlike_screen) > 1e-3

print(f"barrier at electrode 1, 2: {base.phi1:.2f}, {base.phi2:.2f} eV")
print(f"mean barrier, difference: {mean:.2f}, {diff:.2f} eV")
print(f"thickness: {base.d:.2f} nm; mass: {base.m:.2f} electron masses")
print(f"kappa: {S0 / (2 * base.d):.4f} 1/nm; S0 = 2 kappa d: {S0:.3f}")
print(f"A0: {A0:.4f} eV^-1/2; c = S0/(2 mean): {c:.4f} 1/eV")
print(f"G(0), formula: {g0:.4e} S/cm^2")
print(f"G(0), formula with first corrections: {g0_corrected:.4e} S/cm^2")
print(f"G(0), full sum: {n0:.4e} S/cm^2")
print(f"linear coefficient, formula: {a1:.4f} 1/V; full sum: {n1:.4f} 1/V")
print(f"quadratic, formula: {a2:.4f} 1/V^2; full sum: {n2:.4f} 1/V^2")
print(f"minimum, formula: {1e3 * vmin:.2f} mV")
print(f"minimum, formula times (1-3/S0): {1e3 * vmin * (1 - 3 / S0):.2f} mV")
print(f"minimum, full sum: {1e3 * nmin:.2f} mV")
print(f"minimum, barriers exchanged: {1e3 * swapped:.2f} mV")
print(f"minimum, equal barriers: {abs(1e3 * equal_min):.2f} mV")
print(f"depth of minimum, formula: {100 * a1**2 / (4 * a2):.3f} % of G(0)")
print("thickness nm, S0, linear ratio, quadratic ratio (sum/formula),")
print("  for a barrier difference of 0.02 eV:")
for row in scaling:
    print("  {:.1f}  {:.2f}  {:.5f}  {:.5f}".format(*row))
print("bias V, G/G(0) full sum, G/G(0) formula:")
for v in (-0.5, -0.3, -0.1, 0.1, 0.3, 0.5):
    print(f"  {v:.1f}  {wide(v) / wide(0.0):.4f}  {1 + a1*v + a2*v*v:.4f}")
print(f"oxide field at V = 0: {10 * diff / base.d:.2f} MV/cm")
print(f"oxide field at V = -0.5 V: {10 * (diff + 0.5) / base.d:.2f} MV/cm")
print("Neglected effects: G(0) relative to full sum, minimum in mV")
print(f"  temperature 300 K: {warm[0] / n0:.4f}, {1e3 * warm[3]:.2f}")
print(f"  thermal factor from formula: {thermal:.4f}")
print(f"  image force, optical permittivity {eps_optical:.0f}: "
      f"{image[0] / n0:.3f}, {1e3 * image[3]:.2f}")
print(f"  two-band dispersion, gap {gap:.1f} eV: "
      f"{twoband[0] / n0:.3f}, {1e3 * twoband[3]:.1f}")
print(f"  two-band edge mass: {edge_mass:.3f} electron masses")
print(f"  two-band coefficients: {twoband[1]:.3f} 1/V, {twoband[2]:.3f} 1/V^2")
print(f"  wave matching, Fermi energies {base.fermi1:.0f} eV: "
      f"{matched[0] / n0:.3f}, {1e3 * matched[3]:.2f}")
print(f"  electrode screening, static permittivity {eps_static:.0f}: "
      f"{screen[0] / n0:.3f}, {1e3 * screen[3]:.2f}")
print(f"  screening length: {screening_length(base.fermi1):.4f} nm")
print(f"  bias share lost in electrodes: "
      f"{100 * (screen_j.drop1 + screen_j.drop2):.1f} %")
print(f"Equal barriers, Fermi energies {unlike.fermi1:.0f} and "
      f"{unlike.fermi2:.0f} eV:")
print(f"  minimum from wave matching: {1e3 * unlike_wave:.2f} mV")
print(f"  minimum from unequal screening: {1e3 * unlike_screen:.2f} mV")
print("all good")
```

Running it gives:

```
barrier at electrode 1, 2: 1.80, 2.80 eV
mean barrier, difference: 2.30, 1.00 eV
thickness: 3.50 nm; mass: 0.20 electron masses
kappa: 3.4747 1/nm; S0 = 2 kappa d: 24.323
A0: 10.6920 eV^-1/2; c = S0/(2 mean): 5.2876 1/eV
G(0), formula: 1.6731e-02 S/cm^2
G(0), formula with first corrections: 1.8274e-02 S/cm^2
G(0), full sum: 1.8184e-02 S/cm^2
linear coefficient, formula: -0.1916 1/V; full sum: -0.1733 1/V
quadratic, formula: 3.4948 1/V^2; full sum: 3.5407 1/V^2
minimum, formula: 27.41 mV
minimum, formula times (1-3/S0): 24.03 mV
minimum, full sum: 24.58 mV
minimum, barriers exchanged: -24.58 mV
minimum, equal barriers: 0.00 mV
depth of minimum, formula: 0.263 % of G(0)
thickness nm, S0, linear ratio, quadratic ratio (sum/formula),
  for a barrier difference of 0.02 eV:
  3.5  24.32  0.88994  0.99710
  7.0  48.65  0.94188  0.99923
  14.0  97.29  0.97009  0.99980
  28.0  194.58  0.98482  0.99995
bias V, G/G(0) full sum, G/G(0) formula:
  -0.5  2.2331  1.9695
  -0.3  1.4078  1.3720
  -0.1  1.0535  1.0541
  0.1  1.0178  1.0158
  0.3  1.2736  1.2571
  0.5  1.8993  1.7779
oxide field at V = 0: 2.86 MV/cm
oxide field at V = -0.5 V: 4.29 MV/cm
Neglected effects: G(0) relative to full sum, minimum in mV
  temperature 300 K: 1.0306, 24.64
  thermal factor from formula: 1.0314
  image force, optical permittivity 4: 5.338, 26.41
  two-band dispersion, gap 5.8 eV: 1.087, 219.0
  two-band edge mass: 0.331 electron masses
  two-band coefficients: -0.509 1/V, 1.264 1/V^2
  wave matching, Fermi energies 6 eV: 3.486, 19.74
  electrode screening, static permittivity 20: 1.000, 15.18
  screening length: 0.0575 nm
  bias share lost in electrodes: 39.7 %
Equal barriers, Fermi energies 6 and 9 eV:
  minimum from wave matching: 7.67 mV
  minimum from unequal screening: -14.54 mV
all good
```
